# Zero-Field Phases of BaTiO3 by Multistart Minimization in a Symmetry Wedge: a program that tests the result

```python
"""
Zero-field phases of BaTiO3 from the Li-Cross-Chen eighth-order potential.

Result under test: a multistart search in the wedge 0 <= P1 <= P2 <= P3, with a
Hessian check and a kick away from saddles, finds every minimum of the potential.
These are only cubic C (0,0,0), tetragonal T (0,0,p), orthorhombic O (0,p,p) and
rhombohedral R (p,p,p); monoclinic and triclinic minima do not exist.

Symbols: p = polarization in units of 0.1 C/m^2 (10 uC/cm^2), x_i = p_i^2,
f = free energy density in MJ/m^3, T = temperature in deg C,
e1, e2, e3 = elementary symmetric functions of x1, x2, x3.
A Hessian entry of 1 in these units is 1e8 J m/C^2.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq

NAMES = ["a1", "a11", "a12", "a111", "a112", "a123",
         "a1111", "a1112", "a1122", "a1123"]
POWERS = np.array([2, 4, 4, 6, 6, 6, 8, 8, 8, 8])
# SI coefficients of the potential; the first is the slope of a1 per kelvin
SI = np.array([4.124e5, -2.097e8, 7.974e8, 1.294e9, -1.950e9, -2.500e9,
               3.863e10, 2.529e10, 1.637e10, 1.367e10])
T0 = 115.0
BASE = SI * 0.1**POWERS * 1e-6
QUAD = 0.01 * 1e-6          # converts an SI quadratic coefficient to these units
ZERO_C = const.zero_Celsius

# ---------- potential and its derivatives, built from the invariants ----------
P = sp.symbols("P1:4", real=True)
a = sp.symbols("c0:10", real=True)
X = [q**2 for q in P]
pairs = [(0, 1), (0, 2), (1, 2)]
ordered = list(itertools.permutations(range(3), 2))
invariants = [sum(X), sum(x**2 for x in X), sum(X[i]*X[j] for i, j in pairs),
              sum(x**3 for x in X), sum(X[i]*X[j]**2 for i, j in ordered),
              X[0]*X[1]*X[2], sum(x**4 for x in X),
              sum(X[i]**3*X[j] for i, j in ordered),
              sum(X[i]**2*X[j]**2 for i, j in pairs), X[0]*X[1]*X[2]*sum(X)]
f_sym = sum(ci*inv for ci, inv in zip(a, invariants))
grad_sym = [sp.diff(f_sym, q) for q in P]
hess_sym = [sp.diff(g, q) for g in grad_sym for q in P]
f_num = sp.lambdify([*P, *a], f_sym, cse=True)
g_num = sp.lambdify([*P, *a], grad_sym, cse=True)
h_num = sp.lambdify([*P, *a], hess_sym, cse=True)
inv_num = sp.lambdify(list(P), invariants)


def coef(T, base=BASE):
    c = base.copy()
    c[0] = base[0]*(T - T0)
    return c


def energy(p, c):
    return float(f_num(*p, *c))


def gradient(p, c):
    return np.array(g_num(*p, *c), float)


def hessian(p, c):
    return np.array(h_num(*p, *c), float).reshape(3, 3)


def softest(p, c):
    return np.linalg.eigvalsh(hessian(p, c))[0]


# ---------- the multistart algorithm ----------
def fold(p):
    return np.sort(np.abs(p))


def settle(p, c, escape=True):
    """Descend in the wedge; return the stationary point and number of kicks."""
    kicks = 0
    p = fold(np.array(p, float))
    for _ in range(400):
        g = gradient(p, c)
        w, V = np.linalg.eigh(hessian(p, c))
        if np.linalg.norm(g) < 1e-11:
            if w[0] > 0 or not escape:
                return p, kicks
            p = fold(p + 0.1*V[:, 0])
            kicks += 1
            continue
        step = -V @ ((V.T @ g)/np.maximum(np.abs(w), 1e-3))
        step *= min(1.0, 0.2/np.linalg.norm(step))
        t, f_old, slope = 1.0, energy(p, c), g @ step
        while energy(p + t*step, c) > f_old + 1e-4*t*slope + 1e-14 and t > 1e-6:
            t *= 0.5
        p = fold(p + t*step)
    raise RuntimeError("descent did not converge")


DIRECTIONS = np.array([(.02, .05, 1), (.03, .98, 1), (.98, .99, 1),
                       (.3, .6, 1), (.1, .4, 1), (.5, .85, 1)])
DIRECTIONS /= np.linalg.norm(DIRECTIONS, axis=1)[:, None]
STARTS = [r*d for r in (0.3, 1.5, 2.7, 3.3) for d in DIRECTIONS]


def label(p, tol=1e-4):
    lo, mid, hi = p
    if hi < tol:
        return "C"
    if mid < tol:
        return "T"
    if lo < tol:
        return "O" if hi - mid < tol else "MC"
    if hi - lo < tol:
        return "R"
    if mid - lo < tol:
        return "MA"
    return "MB" if hi - mid < tol else "Tri"


def orbit_size(p):
    images = set()
    for perm in itertools.permutations(p):
        for signs in itertools.product((1, -1), repeat=3):
            images.add(tuple(np.round(np.array(perm)*signs, 3) + 0.0))
    return len(images)


ORBIT = {"C": 1, "T": 6, "O": 12, "R": 8, "MA": 24, "MB": 24, "MC": 24, "Tri": 48}


def find_minima(T):
    c, found, kicks = coef(T), [], 0
    for start in STARTS:
        p, k = settle(start, c)
        kicks += k
        if all(np.linalg.norm(p - q) > 1e-4 for q in found):
            found.append(p)
    return sorted(found, key=lambda q: energy(q, c)), kicks


# ---------- independent census through symmetric functions ----------
def reduced(c):
    """F = a1 e1 + A e1^2 + B e2 + C e1^3 + D e1 e2 + E e3
         + G e1^4 + H e1^2 e2 + K e2^2 + L e1 e3"""
    return (c[1], c[2] - 2*c[1], c[3], c[4] - 3*c[3], 3*c[3] - 3*c[4] + c[5],
            c[6], c[7] - 4*c[6], 2*c[6] - 2*c[7] + c[8],
            4*c[6] - c[7] - 2*c[8] + c[9])


A, B, C, D, E, G, H, K, L = reduced(a)
s1, s2, s3 = sum(X), sum(X[i]*X[j] for i, j in pairs), X[0]*X[1]*X[2]
F_sym = (a[0]*s1 + A*s1**2 + B*s2 + C*s1**3 + D*s1*s2 + E*s3
         + G*s1**4 + H*s1**2*s2 + K*s2**2 + L*s1*s3)
assert sp.expand(F_sym - f_sym) == 0
A, B, C, D, E, G, H, K, L = reduced(BASE)
assert np.all(BASE[6:] > 0)                 # f is bounded below


def F2(e1, e2):
    return B + D*e1 + H*e1**2 + 2*K*e2


def F3(e1):
    return E + L*e1


def F1_rest(e1, e2, e3):
    return 2*A*e1 + 3*C*e1**2 + D*e2 + 4*G*e1**3 + 2*H*e1*e2 + L*e3


AXES = {"T": np.array([0., 0., 1.]), "O": np.array([0., 1., 1.]),
        "R": np.array([1., 1., 1.])}


def axis_poly(name, c):
    terms = c*np.array(inv_num(*AXES[name]), float)
    return [terms[POWERS == 2*d].sum() for d in (1, 2, 3, 4)]


def axis_minima(name, T):
    b1, b2, b3, b4 = axis_poly(name, coef(T))
    out = []
    for z in np.roots([4*b4, 3*b3, 2*b2, b1]):
        s = z.real
        if abs(z.imag) < 1e-9 and s > 0 and 2*b2 + 6*b3*s + 12*b4*s*s > 0:
            out.append((b1*s + b2*s**2 + b3*s**3 + b4*s**4, s))
    return sorted(out)


def census(T):
    out = [(0.0, "C")] if T > T0 else []
    for f, s in axis_minima("T", T):
        if F2(s, 0) > 0:
            out.append((f, "T"))
    for f, s in axis_minima("O", T):
        if F2(2*s, s*s) < 0 and F2(2*s, s*s) + s*F3(2*s) > 0:
            out.append((f, "O"))
    for f, s in axis_minima("R", T):
        if F2(3*s, 3*s*s) + s*F3(3*s) < 0:
            out.append((f, "R"))
    return sorted(out)


print("a1 slope = %.3e J m/(C^2 K), zero of a1 at T0 = %.0f C" % (SI[0], T0))
for sl, unit in ((slice(1, 3), "J m^5/C^4"), (slice(3, 6), "J m^9/C^6"),
                 (slice(6, 10), "J m^13/C^8")):
    print(", ".join("%s=%.3e" % z for z in zip(NAMES[sl], SI[sl])), unit)

# walls of the wedge: the normal derivative vanishes
rng = np.random.default_rng(4)
for _ in range(20):
    u, v = np.sort(rng.uniform(0.2, 3, 2))
    c = coef(rng.uniform(-150, 135))
    assert abs(gradient((0, u, v), c)[0]) < 1e-12
    assert abs(np.dot(gradient((u, u, v), c), (1, -1, 0))) < 1e-12
    assert abs(np.dot(gradient((u, v, v), c), (0, 1, -1))) < 1e-12

# ---------- phase map ----------
grid = np.arange(-150.0, 136.0, 15.0)
phase_map, total_kicks = {}, 0
print("T(C) phase P1 P2 P3 (uC/cm2) f(MJ/m3) softest(1e8 Jm/C2) metastable")
for T in grid:
    minima, kicks = find_minima(T)
    total_kicks += kicks
    c = coef(T)
    reference = census(T)
    assert [label(p) for p in minima] == [name for _, name in reference], T
    for p, (f_ref, _) in zip(minima, reference):
        assert abs(energy(p, c) - f_ref) < 1e-9
        assert orbit_size(p) == ORBIT[label(p)]
        assert softest(p, c) > 0
    phase_map[T] = {label(p): p for p in minima}
    best = minima[0]
    others = ",".join(label(p) for p in minima[1:]) or "none"
    print("%5.0f %s %6.2f %6.2f %6.2f %8.4f %7.4f %s" % (
        T, label(best), *(10*best + 0.0), energy(best, c), softest(best, c), others))
print("descents: %d starts x %d temperatures, kicks off saddles: %d"
      % (len(STARTS), len(grid), total_kicks))

# a descent started on a wall edge is trapped at a saddle until it is kicked
c = coef(-90.0)
trap, _ = settle((0, 0, 1.0), c, escape=False)
free, n_kick = settle((0, 0, 1.0), c)
assert label(trap) == "T" and softest(trap, c) < 0 and n_kick > 0
assert energy(free, c) < energy(trap, c)
print("trap at -90 C: %s, f=%.4f MJ/m3, softest=%.4f e8 Jm/C2; %d kick(s) -> %s, f=%.4f"
      % (label(trap), energy(trap, c), softest(trap, c), n_kick,
         label(free), energy(free, c)))


# ---------- phase boundaries ----------
def polish(p, c, extra):
    """Newton iteration for f + sum(extra_i p_i^2)."""
    p = np.array(p, float)
    for _ in range(60):
        step = np.linalg.solve(hessian(p, c) + 2*np.diag(extra),
                               -(gradient(p, c) + 2*extra*p))
        p = p + step
        if np.linalg.norm(step) < 1e-12:
            return p
    raise RuntimeError("Newton iteration did not converge")


def boundary(pa, pb, T, base=BASE, extra=np.zeros(3)):
    for _ in range(60):
        c = coef(T, base)
        pa, pb = polish(pa, c, extra), polish(pb, c, extra)
        df = energy(pa, c) + extra @ pa**2 - energy(pb, c) - extra @ pb**2
        dT = -df/(base[0]*(pa @ pa - pb @ pb))
        T += dT
        if abs(dT) < 1e-9:
            return T, pa, pb
    raise RuntimeError("boundary iteration did not converge")


edges = {}
for low, high in zip(grid[:-1], grid[1:]):
    cold, hot = next(iter(phase_map[low])), next(iter(phase_map[high]))
    if cold != hot:
        edges[hot + cold] = boundary(phase_map[low][hot], phase_map[low][cold], low)
assert set(edges) == {"CT", "TO", "OR"}


def gap(first, second, T):
    return axis_minima(first, T)[0][0] - axis_minima(second, T)[0][0]


x_c = (-BASE[3] + np.sqrt(BASE[3]**2 - 3*BASE[1]*BASE[6]))/(3*BASE[6])
T_ct = T0 - (BASE[1]*x_c + BASE[3]*x_c**2 + BASE[6]*x_c**3)/BASE[0]
check = {"CT": T_ct, "TO": brentq(lambda t: gap("T", "O", t), -30, 33, xtol=1e-10),
         "OR": brentq(lambda t: gap("O", "R", t), -120, -22, xtol=1e-10)}
for key in ("CT", "TO", "OR"):
    T, hot, cold = edges[key]
    assert abs(T - check[key]) < 1e-6
    h = 0.01
    slope = (axis_minima(key[1], T + h)[0][0] - axis_minima(key[1], T - h)[0][0])/(2*h)
    assert abs(slope/(BASE[0]*(cold @ cold)) - 1) < 1e-4
    latent = (T + ZERO_C)*BASE[0]*(cold @ cold - hot @ hot)
    print("%s-%s boundary %.2f C = %.2f K; |P| %.2f -> %.2f uC/cm2; latent heat %.3f J/cm3"
          % (key[0], key[1], T, T + ZERO_C, 10*np.linalg.norm(hot),
             10*np.linalg.norm(cold), latent))


# ---------- stability limits ----------
def positive_root(c0, c1, c2):
    roots = [z.real for z in np.roots([c2, c1, c0]) if abs(z.imag) < 1e-12 and z.real > 0]
    assert len(roots) == 1
    return roots[0]


def axis_temperature(name, s):
    _, b2, b3, b4 = axis_poly(name, BASE)
    return T0 - (2*b2*s + 3*b3*s**2 + 4*b4*s**3)/(AXES[name].sum()*BASE[0])


x_T = positive_root(B, D, H)
q_up = positive_root(B, 2*D, 4*H + 2*K)
q_low = positive_root(B, 2*D + E, 4*H + 2*K + 2*L)
r_up = positive_root(B, 3*D + E, 9*H + 6*K + 3*L)
for name, s, stable_side, word in (("T", x_T, 1, "lower"), ("O", q_up, -1, "upper"),
                                   ("O", q_low, 1, "lower"), ("R", r_up, -1, "upper")):
    T_lim = axis_temperature(name, s)
    for side in (1, -1):
        c = coef(T_lim + side)
        p = polish(np.sqrt(s)*AXES[name], c, np.zeros(3))
        assert label(fold(p)) == name
        assert (softest(p, c) > 0) == (side == stable_side)
    print("%s phase: %s stability limit %.2f C" % (name, word, T_lim))
x_fold = positive_root(2*BASE[1], 6*BASE[3], 12*BASE[6])
T_fold = axis_temperature("T", x_fold)
p_fold, c = np.sqrt(x_fold)*AXES["T"], coef(T_fold)
assert abs(softest(p_fold, c)) < 1e-9 and np.linalg.norm(gradient(p_fold, c)) < 1e-9
assert not axis_minima("T", T_fold + 0.1) and axis_minima("T", T_fold - 0.1)
print("T phase: upper stability limit %.2f C; C phase: lower limit %.2f C" % (T_fold, T0))

# ---------- low-symmetry stationary points at every temperature ----------
e1_tri = -E/L
assert e1_tri < 0
print("triclinic point would need |P|^2 = %.4f C^2/m^4 (negative: none)" % (0.01*e1_tri))


def mc_point(s):
    e2 = -(B + D*s + H*s*s)/(2*K)
    d = np.sqrt(s*s - 4*e2)
    return np.sqrt([0.0, (s - d)/2, (s + d)/2]), T0 - F1_rest(s, e2, 0)/BASE[0]


def mab_point(u):
    v = positive_root(B + (2*D + E)*u + (4*H + 2*K + 2*L)*u*u,
                      D + (4*H + 4*K + L)*u, H)
    e1, e2, e3 = 2*u + v, u*u + 2*u*v, u*u*v
    return np.sqrt(np.sort([u, u, v])), T0 - (F1_rest(e1, e2, e3) + u*F2(e1, e2))/BASE[0]


for title, maker, lo, hi in (("MC", mc_point, x_T, 2*q_up), ("MA/MB", mab_point, 0, q_low)):
    temps, soft = [], []
    for s in np.linspace(lo, hi, 202)[1:-1]:
        p, T = maker(s)
        assert np.linalg.norm(gradient(p, coef(T))) < 1e-9
        temps.append(T)
        soft.append(softest(p, coef(T)))
    assert max(soft) < 0
    print("%s stationary points: %.1f to %.1f C, all saddles (softest %.4f to %.1e e8 Jm/C2)"
          % (title, min(temps), max(temps), min(soft), max(soft)))

# ---------- permittivity at 25 C from the Hessian ----------
c = coef(25.0)
p25 = find_minima(25.0)[0][0]
inverse = np.linalg.inv(hessian(p25, c))
small = 1e-4                                  # field of 1e3 V/m in these units
for i in (0, 2):
    field = small*np.eye(3)[i]
    moved = p25.copy()
    for _ in range(20):                       # solve gradient(p) = field in full
        moved = moved - np.linalg.solve(hessian(moved, c), gradient(moved, c) - field)
    assert np.linalg.norm(gradient(moved, c) - field) < 1e-11
    assert abs((moved - p25)[i]/small/inverse[i, i] - 1) < 2e-3
eps_a, eps_c = (1 + inverse[i, i]/(1e8*const.epsilon_0) for i in (0, 2))
print("25 C: phase %s, P = %.2f uC/cm2, eps_a = %.0f, eps_c = %.0f (relative)"
      % (label(p25), 10*p25[2], eps_a, eps_c))

# ---------- size of what the model leaves out ----------
for key in ("TO", "OR"):
    T, hot, cold = edges[key]
    shifts = []
    for k in range(1, 10):
        base = BASE.copy()
        base[k] *= 1.01
        shifts.append(boundary(hot, cold, T, base)[0] - T)
    k = int(np.argmax(np.abs(shifts)))
    print("+1%% in one coefficient: largest %s-%s shift %.2f K, from %s"
          % (key[0], key[1], shifts[k], NAMES[k + 1]))

stress, Q11, Q12 = 2e6, 0.10, -0.04           # Pa and m^4/C^2, rough values
T, hot, cold = edges["TO"]
extra = -stress*QUAD*np.array([Q12, Q12, Q11])
print("tension %.0f MPa on [001], rough Q11=%.2f Q12=%.2f m4/C2: T-O shift %.2f K"
      % (stress/1e6, Q11, Q12, boundary(hot, cold, T, extra=extra)[0] - T))

unscreened = 1e-5
T, hot, cold = edges["CT"]
cost = unscreened/(2*const.epsilon_0)
shift = boundary(hot, cold, T, extra=np.array([0, 0, cost*QUAD]))[0] - T
assert abs(shift + cost/SI[0]) < 1e-6
print("unscreened charge fraction %.0e: C-T shift %.2f K for P normal to the faces"
      % (unscreened, shift))

theta = 150.0                                 # K, rough saturation temperature
T_or, T0_K = edges["OR"][0] + ZERO_C, T0 + ZERO_C
T_sat = brentq(lambda t: theta/np.tanh(theta/t) - theta/np.tanh(theta/T0_K)
               - (T_or - T0_K), 20, 380)
print("quantum saturation together with a lower Curie-Weiss slope, rough theta=%.0f K: O-R moves from %.1f to %.1f K"
      % (theta, T_or, T_sat))

T, hot, cold = edges["TO"]
s_saddle = brentq(lambda s: mc_point(s)[1] - T, x_T*(1 + 1e-9), 2*q_up*(1 - 1e-9))
saddle, c = mc_point(s_saddle)[0], coef(T)
assert np.sum(np.linalg.eigvalsh(hessian(saddle, c)) < 0) == 1
barrier = 1e6*(energy(saddle, c) - energy(hot, c))
assert barrier > 0
edge_nm = 1e9*(const.k*(T + ZERO_C)/barrier)**(1/3)
print("T-O barrier at the boundary %.4f J/cm3; equals kT for a cube of edge %.2f nm"
      % (barrier/1e6, edge_nm))
print("done: every assertion held")
```

It prints:

```
a1 slope = 4.124e+05 J m/(C^2 K), zero of a1 at T0 = 115 C
a11=-2.097e+08, a12=7.974e+08 J m^5/C^4
a111=1.294e+09, a112=-1.950e+09, a123=-2.500e+09 J m^9/C^6
a1111=3.863e+10, a1112=2.529e+10, a1122=1.637e+10, a1123=1.367e+10 J m^13/C^8
T(C) phase P1 P2 P3 (uC/cm2) f(MJ/m3) softest(1e8 Jm/C2) metastable
 -150 R  23.28  23.28  23.28 -11.1461  2.2229 none
 -135 R  22.96  22.96  22.96 -10.1542  1.9373 none
 -120 R  22.61  22.61  22.61  -9.1906  1.6566 O
 -105 R  22.25  22.25  22.25  -8.2567  1.3817 O
  -90 R  21.85  21.85  21.85  -7.3542  1.1134 O
  -75 R  21.43  21.43  21.43  -6.4850  0.8530 O
  -60 O   0.00  24.12  24.12  -5.7243  0.2864 R
  -45 O   0.00  23.69  23.69  -5.0170  0.3425 R
  -30 O   0.00  23.21  23.21  -4.3363  0.3951 R,T
  -15 O   0.00  22.69  22.69  -3.6843  0.4434 T
    0 O   0.00  22.11  22.11  -3.0632  0.4863 T
   15 T   0.00   0.00  26.34  -2.5434  0.2632 O
   30 T   0.00   0.00  25.82  -2.1225  0.3385 O
   45 T   0.00   0.00  25.23  -1.7193  0.4101 none
   60 T   0.00   0.00  24.55  -1.3358  0.4769 none
   75 T   0.00   0.00  23.76  -0.9744  0.5371 none
   90 T   0.00   0.00  22.78  -0.6388  0.5874 none
  105 T   0.00   0.00  21.49  -0.3345  0.6206 none
  120 T   0.00   0.00  19.39  -0.0729  0.6128 C
  135 C   0.00   0.00   0.00   0.0000  0.1650 none
descents: 24 starts x 20 temperatures, kicks off saddles: 0
trap at -90 C: T, f=-5.8910 MJ/m3, softest=-0.3220 e8 Jm/C2; 1 kick(s) -> O, f=-7.2120
C-T boundary 125.00 C = 398.15 K; |P| 0.00 -> 18.11 uC/cm2; latent heat 5.388 J/cm3
T-O boundary 8.02 C = 281.17 K; |P| 26.57 -> 30.78 uC/cm2; latent heat 2.796 J/cm3
O-R boundary -70.97 C = 202.18 K; |P| 34.53 -> 36.90 uC/cm2; latent heat 1.410 J/cm3
T phase: lower stability limit -33.98 C
O phase: upper stability limit 36.00 C
O phase: lower stability limit -127.93 C
R phase: upper stability limit -20.37 C
T phase: upper stability limit 128.85 C; C phase: lower limit 115.00 C
triclinic point would need |P|^2 = -0.0656 C^2/m^4 (negative: none)
MC stationary points: -33.7 to 35.6 C, all saddles (softest -0.3148 to -3.6e-03 e8 Jm/C2)
MA/MB stationary points: -125.9 to -10.2 C, all saddles (softest -0.5475 to -4.1e-03 e8 Jm/C2)
25 C: phase T, P = 26.00 uC/cm2, eps_a = 3601, eps_c = 189 (relative)
+1% in one coefficient: largest T-O shift -1.80 K, from a12
+1% in one coefficient: largest O-R shift -3.01 K, from a12
tension 2 MPa on [001], rough Q11=0.10 Q12=-0.04 m4/C2: T-O shift -0.84 K
unscreened charge fraction 1e-05: C-T shift -1.37 K for P normal to the faces
quantum saturation together with a lower Curie-Weiss slope, rough theta=150 K: O-R moves from 202.2 to 181.8 K
T-O barrier at the boundary 0.0846 J/cm3; equals kT for a cube of edge 3.58 nm
done: every assertion held
```
